How wide is the total reflection of silicon 111?

**Problem**

A thick, perfect silicon wafer has its surface parallel to the (111) planes. A monochromatic plane wave of Cu K-alpha1 radiation falls on it, with its electric field perpendicular to the plane of incidence (sigma polarization). Over what range of incidence angle near the 111 Bragg angle does the crystal reflect totally when absorption is neglected?

Data: wavelength λ = 1.54059 Å, cubic cell volume V = 160.19 Å³, plane spacing d = 3.13560 Å. The Bragg law sin θ_B = λ/(2d) gives θ_B = 14.2209°, so sin 2θ_B = 0.47627 and cos θ_B = 0.9694. The free-atom form factor at this reflection, computed by unrestricted Hartree–Fock in the cc-pVTZ basis, is f0 = 10.548. Rough typical values are used for the dispersion correction, f' = 0.25, the absorptive part, f'' = 0.33, and the thermal parameter, B = 0.46 Å².

Algebra is in atomic units, where 1/c² is the classical electron radius, r_e = 2.81794 × 10⁻⁵ Å. Fields vary as exp(−iωt), k = 2π/λ, and G = 2π/d.

**A tempting solution**

A diffraction peak is narrow when many planes contribute, and in a thick crystal absorption seems to limit their number. The absorption coefficient is 2r_e λ(8f'')/V, since the cell holds eight atoms. Dividing sin θ_B by it gives the depth, measured along the normal, at which the intensity has fallen to 1/e of its surface value: D = 1.717 × 10⁵ Å.

A wave reflected at depth z travels in and out. Its amplitude loses exp(−z/2D) each way, exp(−z/D) in all. Its phase relative to the surface is 2kz sin θ, which departs from the Bragg condition by Δq z, with Δq = 2k cos θ_B Δθ. The sum over depth is

∫₀^∞ exp(−z/D + iΔq z) dz = D/(1 − iΔq D).

The intensity is halved at |Δq|D = 1, so the full width would be

Δθ = 1/(k D cos θ_B) = 1/(4.078 × 1.717 × 10⁵ × 0.9694) = 1.47 × 10⁻⁶ rad,

or 0.30 arcsec. This is wrong. One warning sign is that the structure factor does not appear: the width would be the same however strongly the planes scatter.

**How strongly the planes scatter**

At a photon energy far above its binding energy, an electron responds as if free. With charge −1 and mass 1, −ω²x = −E, so x = E/ω². The polarization is P = −ρE/ω² for electron density ρ, and the susceptibility is

χ = 4πP/E = −4πρ/ω².

Since ω = ck, the Fourier component of the 111 planes obeys

k²χ_h = −4πF_h/(c²V), F_h = Σ_j f exp(−iG·r_j).

Four of the eight atoms sit on face-centred positions, where the 111 phase factor is 1. The other four are shifted by a quarter of the cube diagonal and have the factor exp(−3πi/2) = i. Hence

F_h = 4f(1 + i), |F_h| = 4√2 |f|.

The eight atoms do not scatter in phase, so |F_h| is not 8|f|. Thermal motion multiplies f by exp(−Bs²), with s = 1/(2d) = 0.15946 Å⁻¹, which is 0.9884. Without absorption,

f = (10.548 + 0.25) × 0.9884 = 10.67, |F_h| = 60.37.

Inserting k² = 4π²/λ²,

|χ_h| = r_e λ²|F_h|/(πV) = 8.023 × 10⁻⁶.

**Where the tempting solution fails**

Let z point into the crystal and let E be the field along y. Keep the Fourier components of χ along the surface normal, and drop other reflections, which are assumed not to be excited. Then χ depends on z alone and the field does not vary along y, so its divergence vanishes. With the surface dependence exp(ikx cos θ), Maxwell's equations reduce to

E'' + [k² sin²θ + k²χ(z)]E = 0.

Near the Bragg angle two waves are strongly coupled:

E = A exp[i(G/2 + δ)z] + B exp[i(−G/2 + δ)z].

Here A travels inward and B outward. Insert this with χ = χ_0 + χ_h exp(iGz) + χ_−h exp(−iGz), and collect the terms belonging to each wave:

[k² sin²θ + k²χ_0 − (G/2 + δ)²]A + k²χ_h B = 0,
[k² sin²θ + k²χ_0 − (−G/2 + δ)²]B + k²χ_−h A = 0.

The Bragg law says k² sin²θ_B = (G/2)². Define

ε = k²(sin²θ − sin²θ_B + χ_0).

Because |δ| is much smaller than G, δ² can be dropped beside Gδ, which leaves

(ε − Gδ)A = −k²χ_h B,
(ε + Gδ)B = −k²χ_−h A.

For slowly varying amplitudes, δ stands for −i d/dz. At ε = 0 the second equation then gives

|dB/dz| = κ|A|, κ = k²|χ_h|/G.

With k = 4.078 Å⁻¹ and G = 2.004 Å⁻¹, κ = 6.66 × 10⁻⁵ Å⁻¹.

The tempting solution lets every plane see the incident wave weakened by absorption alone. The reflected amplitude at the peak is then κD = 6.66 × 10⁻⁵ × 1.717 × 10⁵ = 11.4, and the reflectivity is its square, about 131. More energy would leave than arrives. The fault is the neglect of the scattering of B back into A, which weakens the incident wave as energy passes into the reflected one. That is permissible when κ times the contributing depth is small; here it is 11.4.

**The right solution**

Keep both equations. Without absorption χ_−h is the complex conjugate of χ_h. Multiplying the two equations and dividing by AB gives

ε² − G²δ² = k⁴|χ_h|², so G²δ² = ε² − k⁴|χ_h|².

If |ε| < k²|χ_h|, δ is imaginary and the field decays into the crystal. The flux along z is proportional to Im(E*E'), which is independent of z because the wave equation has real coefficients. Deep inside it is zero, so it is zero at the surface too. In vacuum it is proportional to 1 − R; hence R = 1 throughout this range.

Just outside the range δ is real, a wave carries energy inward, and R < 1. (Other, separate ranges of total reflection exist far from this angle: at grazing angles below about √|χ_0| = 0.22°, and at the 333 and 444 reflections near 47.5° and 79.3°.) The edges are therefore ε = ±k²|χ_h|. Since χ_0 is negative,

sin²θ = sin²θ_B + |χ_0| ± |χ_h|.

For small departures, Δ(sin²θ) = sin 2θ_B Δθ. The next term changes the width by a relative amount of order 10⁻⁴. The full width is

w = 2|χ_h|/sin 2θ_B = 2 × 8.023 × 10⁻⁶/0.47627 = 3.369 × 10⁻⁵ rad.

**The total-reflection width is 6.95 arcsec, or about 7 arcsec.** The factor 2 counts both edges; |χ_h|/sin 2θ_B alone is the half-width.

The centre lies above θ_B by |χ_0|/sin 2θ_B. With F_000 = 114.00, |χ_0| = 1.515 × 10⁻⁵ and the shift is 6.56 arcsec. It comes from refraction and does not alter w.

The two-wave step can be tested. Diagonalizing the same wave equation with sixteen plane waves and Fourier components of χ up to the sixth order gives a width of 6.949 arcsec and a shift of 6.561 arcsec, equal to the formulas at the digits shown.

**Reading the width from a curve**

The full width at half maximum is a different quantity. Put η = ε/(k²|χ_h|), so that the edges are η = ±1. The first coupled equation gives

|B/A| = |η − Gδ/(k²|χ_h|)|, with Gδ/(k²|χ_h|) = ±√(η² − 1).

At the surface B/A is the reflected amplitude, apart from a refraction step of order |χ_0|/(4 sin²θ_B) ≈ 6 × 10⁻⁵. Outside the range the root with |B/A| < 1 applies, because energy must flow inward:

R = (|η| − √(η² − 1))².

At R = 1/2 the bracket is 1/√2. Since (|η| − √(η² − 1))(|η| + √(η² − 1)) = 1, the other factor is √2. Half their sum is |η| = 3/(2√2) = 1.061. The lossless full width at half maximum is thus 1.061w = 7.37 arcsec, and a transfer-matrix calculation through thin slabs also gives 7.370 arcsec.

**The opposite limit: a thin layer**

At the centre of the range the amplitudes obey

dA/dz = i(k²χ_h/G)B, dB/dz = −i(k²χ_−h/G)A,

so d²B/dz² = κ²B. A free-standing layer of thickness t has no wave entering from behind, B(t) = 0. Then |B| is proportional to sinh κ(t − z) and |A| to cosh κ(t − z), and

R = tanh²(κt).

For t = 1000 Å, κt = 0.067 and R = 0.0044. At 15 678 Å, R has risen to 0.608. In the thin layer the incident wave is hardly depleted, and the reasoning of the tempting solution becomes sound, with t in place of the absorption depth. The contributions cancel first at Δq t = 2π, or Δθ = λ/(2t cos θ_B), which is 164 arcsec for 1000 Å. Such a layer gives a weak, broad peak whose width measures thickness; the thick crystal gives a strong peak whose width measures |F_h|.

In the thick crystal the intensity at the centre of the range falls to 1/e within a depth 1/(2κ) = 7508 Å, far less than D. Reflection, not absorption, limits the depth reached there.

**What absorption changes**

Absorption turns the flat top into a sloping one. With f'' = 0.33 the peak reflectivity is 0.939; R is 0.928 at η = −0.9 but 0.735 at η = +0.9. The half-maximum width, taken at half the new peak, is 7.38 arcsec, almost unchanged.

The slope follows from the standing wave. At an edge δ = 0 and |A| = |B|. At η = +1 the first coupled equation gives B/A = −|χ_h|/χ_h. As χ_h has the phase of −(1 + i), this is exp(−iπ/4), and the intensity relative to its mean is

1 + cos(Gz + π/4).

The atomic planes lie at z = 0 and z = 3d/4 in each period, and both see 1 + 1/√2 = 1.707. At η = −1 the cosine changes sign and they see 0.293. The atoms, where absorption takes place, are strongly illuminated on the high-angle side and weakly on the low-angle side.

**The width in a real measurement**

The wavelength and lattice parameter are those of the real line and crystal; f', f'' and B are rough values. Using the PBE functional for the free atom moves w to 6.97 arcsec. Bonding is left out: it raises |F_h| by roughly 1.5 percent, so the width for the real crystal is about 0.1 arcsec larger than the free-atom value of 6.95 arcsec. For the other polarization the two fields are inclined by 2θ_B, the coupling is multiplied by cos 2θ_B, and w becomes 6.11 arcsec.

An ordinary source gives neither a single plane wave nor a single wavelength; only the effect of the wavelength spread is estimated here. The Bragg law gives Δθ = tan θ_B ΔE/E. At 8047.8 eV, a rough line width of 2.5 eV spreads the Bragg angle over 16 arcsec, and the rough 20 eV splitting of the K-alpha doublet corresponds to 130 arcsec. A scan with an unconditioned beam therefore does not display w. Wafer bending matters as well: a 1 mm footprint on a surface of 100 m bending radius, both rough values, adds a spread of 2.1 arcsec.

For strain, the Bragg law at fixed wavelength gives |Δd/d| = cot θ_B |Δθ|. The width w corresponds to 1.33 × 10⁻⁴. This is the strain that shifts a peak by its own total-reflection width, not a detection limit, since a peak centre can be located more finely than its width. The remaining values are in the numerical output.

Numbers as computed

```
K-alpha1 wavelength: 1.54059 angstrom
photon energy: 8047.8 eV
lattice parameter: 5.43102 angstrom
cell volume: 160.19 angstrom^3
111 plane spacing: 3.13560 angstrom
Bragg angle: 14.2209 degree
sin(2 theta_B): 0.47627
classical electron radius: 2.81794e-05 angstrom
s = 1/(2d): 0.15946 1/angstrom
f0(0), UHF: 14.0000 electrons
f0(111), UHF: 10.548 electrons
f0(111), PBE: 10.575 electrons
rough input B: 0.46 angstrom^2
rough input f': 0.25 electrons
rough input f'': 0.33 electrons
thermal factor exp(-B s^2): 0.9884
effective atomic factor: 10.672 electrons
|F_111|: 60.37 electrons
F_000 with f': 114.00 electrons
|chi_h|: 8.0231e-06
|chi_0|: 1.5150e-05
total-reflection width w: 6.949 arcsec
w in microradian: 33.69 microradian
w from diagonalization: 6.949 arcsec
refraction shift: 6.561 arcsec
shift from diagonalization: 6.561 arcsec
lossless FWHM from slabs: 7.370 arcsec
largest profile error outside range: 9.7e-04
relative width w cot(theta_B): 1.329e-04
accepted energy band: 1.07 eV
333 width: 1.875 arcsec
intensity 1/e depth at centre: 7508 angstrom
absorption depth off Bragg: 1.717e+05 angstrom
layer of 319 periods, 1000 angstrom: peak R = 0.00442
layer of 5000 periods, 15678 angstrom: peak R = 0.60763
w with f' = 0: 6.789 arcsec
w with B = 0: 7.031 arcsec
w with PBE f0: 6.967 arcsec
change of w for 1 percent in F: 0.069 arcsec
peak R with absorption: 0.9394
R at eta = -0.9 with absorption: 0.9284
R at eta = +0.9 with absorption: 0.7351
FWHM with absorption: 7.384 arcsec
plane intensity, low-angle edge: 0.293 of mean
plane intensity, high-angle edge: 1.707 of mean
w for pi polarization: 6.111 arcsec
rough K-alpha1 line width: 2.5 eV
angular spread from line width: 16 arcsec
rough K-alpha doublet splitting: 20 eV
angular doublet splitting: 130 arcsec
rough beam footprint: 1 mm
rough wafer bending radius: 100 m
angular spread from curvature: 2.1 arcsec
```
